# Oxygen vacancy energy limits in HfSiO4 by linear programming: a numerical check

```python
"""Range of the neutral oxygen-vacancy formation energy in HfSiO4.

Result under test: E = E0 + z, where z is the oxygen chemical potential
relative to half an O2 molecule. The extremes of z lie at vertices of the
polygon on which HfSiO4 is stable against HfO2, SiO2, the elements and the
hafnium silicides. The lower extreme is minus the least energy, per released
O atom, of a balanced reduction of HfSiO4. If HfO2 and Si limit the polygon,
z_min = (H_HfSiO4 - H_HfO2)/2.
Symbols: x, y, z = potentials of Hf, Si, O relative to the elements (eV);
H = formation energy per formula unit (eV); E0 = vacancy energy against O2.
All material energies are rough round model inputs.
"""
from fractions import Fraction
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog, minimize_scalar

COMPOSITION = {  # numbers of Hf, Si, O atoms
    "HfSiO4": (1, 1, 4), "HfO2": (1, 0, 2), "SiO2": (0, 1, 2),
    "HfSi2": (1, 2, 0), "HfSi": (1, 1, 0), "Hf5Si4": (5, 4, 0),
    "Hf3Si2": (3, 2, 0), "Hf2Si": (2, 1, 0),
    "Hf": (1, 0, 0), "Si": (0, 1, 0), "O2 (per O)": (0, 0, 1)}
SILICIDES = ["HfSi2", "HfSi", "Hf5Si4", "Hf3Si2", "Hf2Si"]
ELEMENTS = ["Hf", "Si", "O2 (per O)"]
base = {name: Fraction(text) for name, text in {
    "HfSiO4": "-21.5", "HfO2": "-11.9", "SiO2": "-9.4",
    "HfSi2": "-2.0", "HfSi": "-1.5", "Hf5Si4": "-6.8",
    "Hf3Si2": "-3.7", "Hf2Si": "-2.0",
    "Hf": "0", "Si": "0", "O2 (per O)": "0"}.items()}
E0 = 6.0


def polygon_vertices(H):
    """Exact vertices (x, y, z), found in the plane of t and z."""
    Hh, Hs = H["HfO2"], H["SiO2"]
    d = Hh + Hs - H["HfSiO4"]
    lines = [(-1, 0, Fraction(0)), (1, 0, d), (0, 1, Fraction(0))]
    for name in SILICIDES + ["Hf", "Si"]:
        a, b, _ = COMPOSITION[name]
        lines.append((a - b, -2 * (a + b), H[name] - a * (Hh - d) - b * Hs))
    found = set()
    for (p1, q1, r1), (p2, q2, r2) in combinations(lines, 2):
        det = p1 * q2 - p2 * q1
        if det == 0:
            continue
        t = (r1 * q2 - r2 * q1) / det
        z = (p1 * r2 - p2 * r1) / det
        if all(p * t + q * z <= r for p, q, r in lines):
            found.add((Hh - d + t - 2 * z, Hs - t - 2 * z, z))
    return sorted(found, key=lambda v: (v[2], v[0]))


def solver_range(H, atom=2, extra=None):
    """Range of one potential from a general LP solver; None if empty."""
    names = [n for n in COMPOSITION if n != "HfSiO4"]
    rows = [COMPOSITION[n] for n in names]
    limits = [float(H[n]) for n in names]
    if extra is not None:
        rows.append(extra[0])
        limits.append(extra[1])
    result = []
    for sign in (1, -1):
        cost = np.zeros(3)
        cost[atom] = sign
        answer = linprog(cost, A_ub=rows, b_ub=limits,
                         A_eq=[COMPOSITION["HfSiO4"]],
                         b_eq=[float(H["HfSiO4"])],
                         bounds=[(None, None)] * 3, method="highs")
        if not answer.success:
            return None
        result.append(sign * answer.fun)
    return result


def cheapest_reduction(H):
    """Least energy of  nu HfSiO4 -> products + O, by enumeration."""
    best = (np.inf, None, None)
    names = [n for n in COMPOSITION if n != "HfSiO4"]
    for pair in combinations(names, 2):
        matrix = np.array([COMPOSITION["HfSiO4"],
                           [-n for n in COMPOSITION[pair[0]]],
                           [-n for n in COMPOSITION[pair[1]]]], float).T
        if abs(np.linalg.det(matrix)) < 1e-9:
            continue
        amounts = np.linalg.solve(matrix, [0, 0, 1])
        if min(amounts) < -1e-10:
            continue
        energy = (amounts[1] * float(H[pair[0]])
                  + amounts[2] * float(H[pair[1]])
                  - amounts[0] * float(H["HfSiO4"]))
        if energy < best[0] - 1e-12:
            best = (energy, pair, amounts)
    return best


# Base case: exact vertices against solver, grid and reaction enumeration
vertices = polygon_vertices(base)
ranges = []
for atom in range(3):
    values = [float(v[atom]) for v in vertices]
    ranges.append((min(values), max(values)))
    assert np.allclose(ranges[-1], solver_range(base, atom), atol=1e-6)
z_min, z_max = ranges[2]
H_T, H_h, H_s = (float(base[n]) for n in ("HfSiO4", "HfO2", "SiO2"))
assert abs(z_min - (H_T - H_h) / 2) < 1e-12
step = 0.01
axis = np.arange(-13.003, 0, step)
gx, gy = np.meshgrid(axis, axis, indexing="ij")
gz = (H_T - gx - gy) / 4
allowed = np.ones_like(gx, bool)
for name, (a, b, c) in COMPOSITION.items():
    if name != "HfSiO4":
        allowed &= a * gx + b * gy + c * gz <= float(base[name])
assert abs(gz[allowed].min() - z_min) < step
assert abs(gz[allowed].max() - z_max) < step
reduction, products, amounts = cheapest_reduction(base)
assert abs(reduction + z_min) < 1e-10

# Random energies, with empty polygons and silicide-limited polygons
rng = np.random.default_rng(7)


def random_fraction(low, high):
    return Fraction(int(round(1000 * rng.uniform(low, high))), 1000)


n_random, n_empty, n_silicide = 200, 0, 0
for _ in range(n_random):
    H = dict(base)
    H["HfO2"] = random_fraction(-13, -9)
    H["SiO2"] = random_fraction(-11, -8)
    H["HfSiO4"] = H["HfO2"] + H["SiO2"] - random_fraction(-0.3, 0.8)
    for name in SILICIDES:
        H[name] = sum(COMPOSITION[name]) * random_fraction(-1.6, -0.2)
    corners, solved = polygon_vertices(H), solver_range(H)
    if not corners:
        assert solved is None
        n_empty += 1
        continue
    assert solved is not None
    oxygen = [float(v[2]) for v in corners]
    assert np.allclose([min(oxygen), max(oxygen)], solved, atol=1e-6)
    energy, pair, _ = cheapest_reduction(H)
    assert abs(energy + min(oxygen)) < 1e-8
    n_silicide += any(name in SILICIDES for name in pair)
assert n_empty > 5 and n_silicide > 5

# Each silicide begins to raise z_min at its predicted threshold
for name in SILICIDES:
    threshold = COMPOSITION[name][0] * (2 * base["HfO2"] - base["HfSiO4"])
    weak, strong = dict(base), dict(base)
    weak[name] = threshold + Fraction(1, 100)
    strong[name] = threshold - Fraction(1, 100)
    assert abs(solver_range(weak)[0] - z_min) < 1e-6
    assert solver_range(strong)[0] > z_min + 1e-4
threshold_HfSi2 = 2 * H_h - H_T
margin_reaction = H_T + float(base["HfSi2"]) - 2 * H_h
stable_silicide = dict(base)
stable_silicide["HfSi2"] = Fraction("-2.6")
z_min_silicide = solver_range(stable_silicide)[0]
assert abs(z_min_silicide - (2 * H_T - H_h + 2.6) / 6) < 1e-6

# Sensitivities by re-solving, against coefficients of the best reaction
slopes = {}
for name in ("HfSiO4", "HfO2", "SiO2", "HfSi2"):
    up, down = dict(base), dict(base)
    up[name] += Fraction(1, 50)
    down[name] -= Fraction(1, 50)
    slopes[name] = (solver_range(up)[0] - solver_range(down)[0]) / 0.04
    expected = amounts[0] if name == "HfSiO4" else 0.0
    if name in products:
        expected = -amounts[1 + products.index(name)]
    assert abs(slopes[name] - expected) < 1e-5

# Raising the O2 reference energy changes H and E0 together
o2_error = Fraction(3, 10)
shifted = {n: H - COMPOSITION[n][2] * o2_error for n, H in base.items()}
shifted["O2 (per O)"] = Fraction(0)
new_range = solver_range(shifted)
change_min = E0 + float(o2_error) + new_range[0] - (E0 + z_min)
change_max = E0 + float(o2_error) + new_range[1] - (E0 + z_max)
assert abs(change_min) < 1e-6
assert abs(change_max - float(o2_error)) < 1e-6

# Thermal estimates at the anneal
T, pressure = 1300.0, 1.0  # K, Torr
kT = const.k * T / const.e


def wavelength(mass, temp):
    return const.h / np.sqrt(2 * np.pi * mass * const.k * temp)


def rotation_quantum(m1, m2, bond_nm):
    inertia = m1 * m2 / (m1 + m2) * const.atomic_mass * (bond_nm * 1e-9)**2
    return const.hbar**2 / (2 * inertia)


def gas_potential(m1, m2, bond_nm, wavenumber, symmetry, spin, temp, torr):
    """Ideal diatomic gas, eV per molecule above its static energy."""
    thermal = const.k * temp
    volume = thermal / (torr * const.torr)
    translation = volume / wavelength((m1 + m2) * const.atomic_mass, temp)**3
    rotation = thermal / (symmetry * rotation_quantum(m1, m2, bond_nm))
    quantum = const.h * const.c * wavenumber * 100
    vibration = quantum / 2 + thermal * np.log1p(-np.exp(-quantum / thermal))
    return (vibration - thermal * np.log(translation * rotation * spin)) / const.e


def oscillator(quantum_eV):
    """Free energy of three equal oscillators, eV per atom."""
    return 3 * kT * np.log(2 * np.sinh(quantum_eV / (2 * kT)))


O2_DATA = (16.0, 16.0, 0.121, 1600.0, 2, 3)
SIO_DATA = (28.1, 16.0, 0.151, 1200.0, 1, 1)
# box levels, odd rotational levels and oscillator levels summed explicitly
lam, box = wavelength(32 * const.atomic_mass, T), 5e-9
level = np.arange(1, 6000)
box_sum = np.exp(-np.pi * (level * lam / (2 * box))**2).sum()
assert abs(box_sum - (box / lam - 0.5)) < 1e-6
B = rotation_quantum(*O2_DATA[:3]) / (const.k * T)
odd = np.arange(1, 400, 2)
rotation_sum = ((2 * odd + 1) * np.exp(-B * odd * (odd + 1))).sum()
assert abs(rotation_sum * 2 * B - 1) < 0.005
phonon_O, phonon_Si = 0.060, 0.040
F_O, F_Si = oscillator(phonon_O), oscillator(phonon_Si)
ladder = np.exp(-(np.arange(2000) + 0.5) * phonon_O / kT).sum()
assert abs(F_O + 3 * kT * np.log(ladder)) < 1e-10
# enthalpy by finite difference checks the temperature dependence
h_T = 0.5
gas_slope = (gas_potential(*O2_DATA, T + h_T, pressure)
             - gas_potential(*O2_DATA, T - h_T, pressure)) / (2 * h_T)
quantum = const.h * const.c * O2_DATA[3] * 100 / const.e
enthalpy = 3.5 * kT + quantum / 2 + quantum / np.expm1(quantum / kT)
assert abs(gas_potential(*O2_DATA, T, pressure) - T * gas_slope
           - enthalpy) < 1e-5

mu_O_gas = gas_potential(*O2_DATA, T, pressure) / 2
G_gas = E0 - F_O + mu_O_gas
z_min_hot = z_min + F_O
G_reducing = E0 - F_O + z_min_hot
p_O2_limit = pressure * np.exp(2 * (z_min_hot - mu_O_gas) / kT)
assert abs(gas_potential(*O2_DATA, T, p_O2_limit) / 2 - z_min_hot) < 1e-9
H_SiO = -1.0
p_SiO = pressure * np.exp((F_Si + z_min_hot - H_SiO
                           - gas_potential(*SIO_DATA, T, pressure)) / kT)
assert abs(H_SiO + gas_potential(*SIO_DATA, T, p_SiO)
           - F_Si - z_min_hot) < 1e-9

# Dilute site fraction against direct minimisation of the mixing free energy


def mixing(log_fraction):
    f = np.exp(log_fraction)
    return f * G_reducing / kT + f * log_fraction + (1 - f) * np.log1p(-f)


best_log = minimize_scalar(mixing, bounds=(-16, -5), method="bounded",
                           options={"xatol": 1e-8}).x
fraction = np.exp(-G_reducing / kT)
assert abs(np.exp(best_log) / fraction - 1) < 1e-3
cell_volume = 0.26  # nm^3, holding 16 oxygen sites
site_density = 16 / cell_volume * 1e21
density_reducing = site_density * fraction
density_gas = site_density * np.exp(-G_gas / kT)

# Further neglected effects
H_Hf6O = -6.0
corner = vertices[0]
suboxide_margin = H_Hf6O - float(6 * corner[0] + corner[2])
with_suboxide = solver_range(base, extra=((6, 0, 1), H_Hf6O))
assert suboxide_margin > 0 and abs(with_suboxide[0] - z_min) < 1e-6
window = H_h + H_s - H_T
level_above_fermi = 0.5
charge_lowering = 2 * level_above_fermi
spread = 0.3
average = quad(lambda u: np.exp(-u**2 / 2 - spread * u / kT)
               / np.sqrt(2 * np.pi), -15, 15, points=[-spread / kT])[0]
disorder_lowering = kT * np.log(average)
assert abs(disorder_lowering - spread**2 / (2 * kT)) < 1e-7

print("INPUTS (rough model values)")
for name in COMPOSITION:
    if name not in ELEMENTS:
        print(f"H {name}: {float(base[name]):.1f} eV per formula unit")
print(f"E0, vacancy against O2: {E0:.1f} eV")
print("RESULTS")
print(f"silicate window d: {window:.2f} eV")
for v in vertices:
    print("vertex x, y, z: " + ", ".join(f"{float(c):.2f}" for c in v) + " eV")
for label, limits in zip(("Hf", "Si", "O"), ranges):
    print(f"range of {label} potential: {limits[0]:.2f} to {limits[1]:.2f} eV")
print(f"minimum vacancy energy: {E0 + z_min:.2f} eV")
print(f"maximum vacancy energy: {E0 + z_max:.2f} eV")
print(f"best reduction: {amounts[0]:.2f} HfSiO4 -> {amounts[1]:.2f} "
      f"{products[0]} + {amounts[2]:.2f} {products[1]} + O")
print(f"its energy: {reduction:.2f} eV per O")
print(f"HfSi2 threshold: {threshold_HfSi2:.2f} eV per formula unit")
print(f"2HfO2+3Si -> HfSiO4+HfSi2: {margin_reaction:.2f} eV")
print(f"HfSi2 at {float(stable_silicide['HfSi2']):.1f} eV: z_min "
      f"{z_min_silicide:.3f} eV, E_min {E0 + z_min_silicide:.3f} eV")
for name, slope in slopes.items():
    print(f"d z_min / d H({name}): {slope + 0.0:.2f}")
print(f"O2 reference error {float(o2_error):.1f} eV: E_min moves "
      f"{abs(change_min):.2f}, E_max {change_max:.2f} eV")
print(f"random sets: {n_random}, empty {n_empty}, silicide-limited {n_silicide}")
print("NEGLECTED EFFECTS")
print(f"anneal: {T:.0f} K, O2 {pressure:.0f} Torr, kT {kT:.3f} eV")
print(f"O2 gas potential: {mu_O_gas:.2f} eV per O")
print(f"oscillators O, Si: {1000*phonon_O:.0f}, {1000*phonon_Si:.0f} meV")
print(f"vibrational free energy O, Si: {F_O:.2f}, {F_Si:.2f} eV per atom")
print(f"vacancy free energy in this O2: {G_gas:.2f} eV")
print(f"vacancy free energy at reducing limit: {G_reducing:.2f} eV")
print(f"O2 pressure at reducing limit: {p_O2_limit:.1e} Torr")
print(f"SiO: H {H_SiO:.1f} eV, pressure at that limit {p_SiO:.1e} Torr")
print(f"oxygen sites: 16 per {cell_volume:.2f} nm^3, {site_density:.1e} cm^-3")
print(f"neutral density at reducing limit: {density_reducing:.1e} cm^-3")
print(f"neutral density in this O2: {density_gas:.1e} cm^-3")
print(f"Hf6O: H {H_Hf6O:.1f} eV, margin {suboxide_margin:.1f} eV")
print(f"entropy loss closing window: {window / kT:.1f} k_B per formula unit")
print(f"2+/0 level above Fermi level: {level_above_fermi:.1f} eV, "
      f"lowering {charge_lowering:.1f} eV")
print(f"site spread {spread:.1f} eV: effective lowering {disorder_lowering:.2f} eV")
print("E_min after charge and disorder: "
      f"{E0 + z_min - charge_lowering - disorder_lowering:.2f} eV")
print("no test failed")
```

Output:

```
INPUTS (rough model values)
H HfSiO4: -21.5 eV per formula unit
H HfO2: -11.9 eV per formula unit
H SiO2: -9.4 eV per formula unit
H HfSi2: -2.0 eV per formula unit
H HfSi: -1.5 eV per formula unit
H Hf5Si4: -6.8 eV per formula unit
H Hf3Si2: -3.7 eV per formula unit
H Hf2Si: -2.0 eV per formula unit
E0, vacancy against O2: 6.0 eV
RESULTS
silicate window d: 0.20 eV
vertex x, y, z: -2.30, 0.00, -4.80 eV
vertex x, y, z: -2.70, 0.00, -4.70 eV
vertex x, y, z: -12.10, -9.40, 0.00 eV
vertex x, y, z: -11.90, -9.60, 0.00 eV
range of Hf potential: -12.10 to -2.30 eV
range of Si potential: -9.60 to 0.00 eV
range of O potential: -4.80 to 0.00 eV
minimum vacancy energy: 1.20 eV
maximum vacancy energy: 6.00 eV
best reduction: 0.50 HfSiO4 -> 0.50 HfO2 + 0.50 Si + O
its energy: 4.80 eV per O
HfSi2 threshold: -2.30 eV per formula unit
2HfO2+3Si -> HfSiO4+HfSi2: 0.30 eV
HfSi2 at -2.6 eV: z_min -4.750 eV, E_min 1.250 eV
d z_min / d H(HfSiO4): 0.50
d z_min / d H(HfO2): -0.50
d z_min / d H(SiO2): 0.00
d z_min / d H(HfSi2): 0.00
O2 reference error 0.3 eV: E_min moves 0.00, E_max 0.30 eV
random sets: 200, empty 49, silicide-limited 130
NEGLECTED EFFECTS
anneal: 1300 K, O2 1 Torr, kT 0.112 eV
O2 gas potential: -1.81 eV per O
oscillators O, Si: 60, 40 meV
vibrational free energy O, Si: -0.21, -0.34 eV per atom
vacancy free energy in this O2: 4.40 eV
vacancy free energy at reducing limit: 1.20 eV
O2 pressure at reducing limit: 1.5e-25 Torr
SiO: H -1.0 eV, pressure at that limit 4.1e-03 Torr
oxygen sites: 16 per 0.26 nm^3, 6.2e+22 cm^-3
neutral density at reducing limit: 1.4e+18 cm^-3
neutral density in this O2: 5.4e+05 cm^-3
Hf6O: H -6.0 eV, margin 12.6 eV
entropy loss closing window: 1.8 k_B per formula unit
2+/0 level above Fermi level: 0.5 eV, lowering 1.0 eV
site spread 0.3 eV: effective lowering 0.40 eV
E_min after charge and disorder: -0.20 eV
no test failed
```
